# Rough Elastic Wafer Contact by FFT and Constrained Conjugate Gradients: test program

```python
"""
Rough elastic wafer contact: find nodal pressure p and approach delta with
    gap = C p + h - delta >= 0,  p >= 0,  p * gap = 0,  mean(p) = P.
h is the undeformed gap (zero mean), C the periodic elastic compliance.
The upper wafer is a plate with a uniformly loaded back face, the lower one
a half-space; the interface has neither friction nor adhesion.
A safeguarded constrained conjugate-gradient solver is tested against dense
nonnegative least squares, analytic contact and direct elasticity solutions.
Units: lateral length um, height nm, pressure MPa, compliance nm/MPa.
"""
import numpy as np
from scipy.fft import fft2, ifft2, rfft2, irfft2, fftfreq, rfftfreq
from scipy.linalg import expm, cholesky, solve_triangular
from scipy.optimize import nnls

YOUNG = 100000.0
POISSON = 0.25
PLANE_MODULUS = YOUNG / (1 - POISSON**2)
CONTACT_MODULUS = PLANE_MODULUS / 2
PERIOD = 64.0
THICKNESS = 10.0
RMS_HEIGHT = 2.0
NM_PER_UM = 1000.0


def thickness_factor(x):
    """Plate compliance divided by half-space compliance, x = k * thickness.
    Written with decaying exponentials to avoid overflow."""
    e = np.exp(-2 * x)
    return (1 - e**2 + 4 * x * e) / ((1 - e)**2 - 4 * x**2 * e)


def compliance_at(k, thickness=None):
    """Sum of both wafer compliances; thickness None means two half-spaces."""
    result = np.zeros_like(k)
    nonzero = k > 0
    kn = k[nonzero]
    factor = 1.0 if thickness is None else thickness_factor(kn * thickness)
    result[nonzero] = NM_PER_UM * 2 / kn * (factor + 1) / PLANE_MODULUS
    return result


def half_spectrum_k(shape):
    spacing = PERIOD / shape[1]
    ky = 2 * np.pi * fftfreq(shape[0], spacing)[:, None]
    kx = 2 * np.pi * rfftfreq(shape[1], spacing)[None, :]
    return np.hypot(ky, kx)


def project(values, total):
    """Nearest nonnegative vector having the prescribed sum."""
    flat = np.sort(values.ravel())[::-1]
    shifts = (np.cumsum(flat) - total) / np.arange(1, flat.size + 1)
    last = np.nonzero(flat > shifts)[0][-1]
    return np.maximum(values - shifts[last], 0)


def solve_contact(h, kernel, load, tolerance=1e-8, safeguard_every=50):
    def convolve(field):
        return irfft2(rfft2(field) * kernel, s=h.shape)

    total = load * h.size
    largest = kernel.max()
    p = np.full(h.shape, load)
    q = convolve(p) + h
    direction = np.zeros_like(h)
    old_residual = np.zeros_like(h)
    restart = True
    gradient_steps = 0
    for iteration in range(6000):
        certificate = np.mean(p * (q - q.min()))
        if certificate <= tolerance * load * h.std():
            break
        touching = p > 0
        g = q - q[touching].mean()
        residual = np.where(touching, g, 0)
        beta = 0.0
        if not restart:
            beta = max(0.0, np.sum(residual * (residual - old_residual))
                       / np.sum(old_residual**2))
        direction = np.where(touching, residual + beta * direction, 0)
        direction[touching] -= direction[touching].mean()
        curvature = np.sum(direction * convolve(direction))
        step = (np.sum(residual * direction) / curvature
                if curvature > 0 else 1 / largest)
        overlap = (~touching) & (g < 0)
        working = touching | overlap
        moved = np.where(touching, p - step * direction, -step * g)
        trial = np.zeros_like(p)
        trial[working] = project(moved[working], total)
        new_q = convolve(trial) + h
        change = trial - p
        energy_change = np.sum(change * (g + 0.5 * (new_q - q)))
        restart = bool(overlap.any())
        if energy_change > 0 or (iteration + 1) % safeguard_every == 0:
            # Projected gradient with a guaranteed sufficient decrease.
            s = max(step, 1 / largest)
            while True:
                trial = project(p - s * g, total)
                new_q = convolve(trial) + h
                change = trial - p
                energy_change = np.sum(change * (g + 0.5 * (new_q - q)))
                enough = energy_change <= -np.sum(change**2) / (2 * s)
                if enough or s <= 1 / largest:
                    break
                s /= 2
            restart = True
            gradient_steps += 1
        old_residual = residual
        p, q = trial, new_q
    else:
        raise AssertionError("contact iteration did not converge")
    delta = np.mean(p * q) / load
    energy = np.mean(0.5 * p * (q - h) + h * p)
    return dict(p=p, gap=q - delta, delta=delta, energy=energy,
                certificate=certificate, iterations=iteration,
                gradient_steps=gradient_steps, area=np.mean(p > 0))


def rough_gap(n):
    """Same band-limited random surface sampled on an n by n grid, n > 32."""
    rng = np.random.default_rng(7)
    spectrum = np.zeros((n, n), dtype=complex)
    for my in range(-16, 17):
        for mx in range(-16, 17):
            phase = rng.uniform(0, 2 * np.pi)
            radius = np.hypot(mx, my)
            if 1 <= radius <= 16:
                amplitude = max(radius, 2.0)**(-1.8)
                spectrum[my % n, mx % n] = amplitude * np.exp(1j * phase)
    h = np.real(ifft2(spectrum)) * n**2
    h -= h.mean()
    return h * RMS_HEIGHT / h.std()


def plate_factor_from_elasticity(x):
    """Integrate plane-strain equilibrium through a plate with k = E = 1."""
    mu = 1 / (2 * (1 + POISSON))
    lam = POISSON / ((1 + POISSON) * (1 - 2 * POISSON))
    m = lam + 2 * mu
    # State: tangential displacement, normal displacement, shear, normal stress.
    matrix = np.array([[0, 1, 1 / mu, 0],
                       [-lam / m, 0, 0, 1 / m],
                       [m - lam**2 / m, 0, 0, lam / m],
                       [0, 0, -1, 0]])
    transfer = expm(matrix * x)
    surface = np.linalg.solve(transfer[2:, :2], transfer[2:, 3])
    return surface[1] / (2 * (1 - POISSON**2))


print(f"Young modulus = {YOUNG/1000:.1f} GPa; Poisson ratio = {POISSON:.2f}")
print(f"contact modulus E* = {CONTACT_MODULUS/1000:.3f} GPa")
print(f"patch width = {PERIOD:.1f} um; upper thickness = {THICKNESS:.1f} um")

# Plate compliance from the elasticity equations and its bending limit.
for x in (0.5, 1.5, 4.0):
    direct = plate_factor_from_elasticity(x)
    assert abs(direct / thickness_factor(x) - 1) < 1e-8
    print(f"plate factor at kt={x:.1f}: direct {direct:.6f}, "
          f"formula {thickness_factor(x):.6f}")
assert abs(plate_factor_from_elasticity(0.05) * 0.05**3 / 6 - 1) < 0.01
assert abs(thickness_factor(20.0) - 1) < 1e-10
for wavelength in (64.0, 32.0, 16.0, 4.0):
    factor = thickness_factor(2 * np.pi * THICKNESS / wavelength)
    print(f"plate factor at wavelength {wavelength:.0f} um = {factor:.6f}")

# Dense contact solution, with the matrix built by explicit cosine sums.
n = 12
small_h = np.random.default_rng(3).normal(size=(n, n))
small_h -= small_h.mean()
small_h *= RMS_HEIGHT / small_h.std()
small = solve_contact(small_h, compliance_at(half_spectrum_k((n, n)),
                                             THICKNESS), 10.0, 1e-9)
iy, ix = np.divmod(np.arange(n * n), n)
dy = iy[:, None] - iy[None, :]
dx = ix[:, None] - ix[None, :]
dense = np.zeros((n * n, n * n))
for my in range(-n // 2, n // 2):
    for mx in range(-n // 2, n // 2):
        k = np.array([2 * np.pi * np.hypot(mx, my) / PERIOD])
        dense += (compliance_at(k, THICKNESS)[0]
                  * np.cos(2 * np.pi * (my * dy + mx * dx) / n) / n**2)
uniform = 1.0 / n**2
shifted = dense + uniform
target = small["delta"] + uniform * small["p"].sum() - small_h.ravel()
upper = cholesky(shifted)
dense_p, _ = nnls(upper, solve_triangular(upper.T, target, lower=True))
dense_error = np.max(np.abs(dense_p - small["p"].ravel()))
assert 0.1 < small["area"] < 0.9
assert dense_error < 1e-4
print(f"dense test: contact fraction = {small['area']:.4f}, "
      f"max pressure difference = {dense_error:.2e} MPa")

# Analytic sinusoidal contact between half-spaces.
amplitude = 2.0
p0 = np.pi * CONTACT_MODULUS * amplitude / NM_PER_UM / PERIOD
load_ratio = 0.4
exact_fraction = 2 * np.arcsin(np.sqrt(load_ratio)) / np.pi
print(f"sinusoid: amplitude = {amplitude:.1f} nm, p0 = {p0:.4f} MPa, "
      f"P/p0 = {load_ratio:.1f}")
print(f"sinusoid: exact contact fraction = {exact_fraction:.5f}")
sine_errors = []
for n in (128, 1024):
    x = np.arange(n) * PERIOD / n
    theta = np.pi * x / PERIOD
    h = -amplitude * np.cos(2 * theta)[None, :]
    result = solve_contact(h, compliance_at(half_spectrum_k((1, n))),
                           load_ratio * p0)
    exact_p = 2 * p0 * np.abs(np.cos(theta)) * np.sqrt(
        np.maximum(load_ratio - np.sin(theta)**2, 0))
    error = np.linalg.norm(result["p"][0] - exact_p) / np.linalg.norm(exact_p)
    sine_errors.append(error)
    assert abs(result["area"] - exact_fraction) < 4 / n
    print(f"sinusoid N={n}: contact fraction = {result['area']:.5f}, "
          f"relative pressure error = {error:.2e}")
assert sine_errors[1] < sine_errors[0] and sine_errors[1] < 0.01

# Full-contact threshold and envelope derivative on a rough surface.
h64 = rough_gap(64)
kernel64 = compliance_at(half_spectrum_k(h64.shape), THICKNESS)
inverse = np.zeros_like(kernel64)
inverse[kernel64 > 0] = 1 / kernel64[kernel64 > 0]
pressure_need = irfft2(rfft2(h64) * inverse, s=h64.shape)
threshold = pressure_need.max()
above = solve_contact(h64, kernel64, 1.02 * threshold)
below = solve_contact(h64, kernel64, 0.98 * threshold)
assert np.max(np.abs(above["p"] - (1.02 * threshold - pressure_need))) < 1e-3
assert above["area"] == 1 and below["area"] < 1
print(f"full-contact threshold, 64 grid = {threshold:.3f} MPa")
print(f"contact fraction at 0.98, 1.02 threshold = "
      f"{below['area']:.5f}, {above['area']:.5f}")
center = solve_contact(h64, kernel64, 4.0)
plus = solve_contact(h64, kernel64, 4.08)
minus = solve_contact(h64, kernel64, 3.92)
derivative = (plus["energy"] - minus["energy"]) / 0.16
assert abs(derivative - center["delta"]) < 2e-3 * abs(center["delta"])
print(f"envelope test: dJ/dP = {derivative:.5f} nm, "
      f"delta = {center['delta']:.5f} nm")

# An early iterate must obey both certified error bounds.
loose = solve_contact(h64, kernel64, 4.0, tolerance=1e-2)
difference = loose["p"] - center["p"]
error_energy = np.mean(difference * irfft2(rfft2(difference) * kernel64,
                                          s=h64.shape))
excess = loose["energy"] - center["energy"]
assert 0 < error_energy <= loose["certificate"]
assert 0 < excess <= loose["certificate"]
print(f"early iterate: certificate = {loose['certificate']:.3e} MPa nm")
print(f"early iterate: J excess = {excess:.3e} MPa nm, "
      f"squared energy error = {error_energy:.3e} MPa nm")

# Worked rough-contact example, with and without wafer thinning.
h = rough_gap(128)
k_full = 2 * np.pi * np.hypot(fftfreq(128, PERIOD / 128)[:, None],
                              fftfreq(128, PERIOD / 128)[None, :])
slope = np.sqrt(np.sum(np.abs(fft2(h))**2 * k_full**2)) / h.size / NM_PER_UM
print(f"rough surface: rms height = {h.std():.3f} nm, rms slope = {slope:.4e}")
k_half = half_spectrum_k(h.shape)
thin_results = {}
for load in (1.0, 4.0, 16.0):
    thin = solve_contact(h, compliance_at(k_half, THICKNESS), load)
    thick = solve_contact(h, compliance_at(k_half), load)
    thin_results[load] = thin
    for name, result in (("thin", thin), ("half-spaces", thick)):
        assert abs(result["p"].mean() / load - 1) < 1e-10
        assert result["p"].min() >= 0 and result["gap"].min() > -1e-6
        assert np.max(np.abs(result["gap"][result["p"] > 0])) < 1e-3
        print(f"P={load:.0f} MPa, {name}: contact fraction = "
              f"{result['area']:.5f}, mean gap = {result['gap'].mean():.4f} nm, "
              f"peak p = {result['p'].max():.3f} MPa")
    assert thin["gap"].mean() < thick["gap"].mean()
    if load == 4.0:
        assert thin["area"] > thick["area"]
main = thin_results[4.0]
contact_gap = np.max(np.abs(main["gap"][main["p"] > 0]))
print(f"thin, 4 MPa: iterations = {main['iterations']}, "
      f"projected-gradient steps = {main['gradient_steps']}")
print(f"thin, 4 MPa: certificate = {main['certificate']:.3e} MPa nm")
print(f"thin, 4 MPa: minimum gap = {main['gap'].min():.2e} nm, "
      f"max |gap| in contact = {contact_gap:.2e} nm")

# Sampling error is separate from the algebraic solver error.
h256 = rough_gap(256)
fine = solve_contact(h256, compliance_at(half_spectrum_k(h256.shape),
                                         THICKNESS), 4.0)
for n, result in ((64, center), (128, main), (256, fine)):
    print(f"grid {n}, thin, 4 MPa: contact fraction = {result['area']:.5f}, "
          f"mean gap = {result['gap'].mean():.5f} nm, "
          f"peak p = {result['p'].max():.3f} MPa")
assert abs(main["gap"].mean() / fine["gap"].mean() - 1) < 0.03
print("all good")
```

It prints:

```
Young modulus = 100.0 GPa; Poisson ratio = 0.25
contact modulus E* = 53.333 GPa
patch width = 64.0 um; upper thickness = 10.0 um
plate factor at kt=0.5: direct 50.491391, formula 50.491391
plate factor at kt=1.5: direct 2.850008, formula 2.850008
plate factor at kt=4.0: direct 1.028131, formula 1.028131
plate factor at wavelength 64 um = 7.742346
plate factor at wavelength 32 um = 1.756641
plate factor at wavelength 16 um = 1.031602
plate factor at wavelength 4 um = 1.000000
dense test: contact fraction = 0.5347, max pressure difference = 5.75e-09 MPa
sinusoid: amplitude = 2.0 nm, p0 = 5.2360 MPa, P/p0 = 0.4
sinusoid: exact contact fraction = 0.43591
sinusoid N=128: contact fraction = 0.44531, relative pressure error = 4.39e-03
sinusoid N=1024: contact fraction = 0.43652, relative pressure error = 4.31e-04
full-contact threshold, 64 grid = 74.465 MPa
contact fraction at 0.98, 1.02 threshold = 0.99976, 1.00000
envelope test: dJ/dP = -0.99352 nm, delta = -0.99344 nm
early iterate: certificate = 7.234e-02 MPa nm
early iterate: J excess = 1.369e-04 MPa nm, squared energy error = 2.696e-04 MPa nm
rough surface: rms height = 2.000 nm, rms slope = 7.5348e-04
P=1 MPa, thin: contact fraction = 0.06268, mean gap = 2.1868 nm, peak p = 51.275 MPa
P=1 MPa, half-spaces: contact fraction = 0.06140, mean gap = 2.5039 nm, peak p = 53.182 MPa
P=4 MPa, thin: contact fraction = 0.21582, mean gap = 0.9943 nm, peak p = 62.720 MPa
P=4 MPa, half-spaces: contact fraction = 0.21259, mean gap = 1.1589 nm, peak p = 66.171 MPa
P=16 MPa, thin: contact fraction = 0.66406, mean gap = 0.1484 nm, peak p = 81.213 MPa
P=16 MPa, half-spaces: contact fraction = 0.64435, mean gap = 0.1874 nm, peak p = 83.123 MPa
thin, 4 MPa: iterations = 121, projected-gradient steps = 2
thin, 4 MPa: certificate = 7.649e-08 MPa nm
thin, 4 MPa: minimum gap = -1.91e-08 nm, max |gap| in contact = 1.92e-08 nm
grid 64, thin, 4 MPa: contact fraction = 0.23022, mean gap = 0.99344 nm, peak p = 62.388 MPa
grid 128, thin, 4 MPa: contact fraction = 0.21582, mean gap = 0.99427 nm, peak p = 62.720 MPa
grid 256, thin, 4 MPa: contact fraction = 0.21016, mean gap = 0.99436 nm, peak p = 63.917 MPa
all good
```
